# Step Tolerance and Energy Balance for a Droplet Evaporating into Vacuum: a numerical check

```python
"""Droplet evaporating into vacuum: latent-heat cooling throttles the flux.

Result under test, for a droplet of uniform temperature T and radius r:
    dr/dt = -J/n,   dT/dt = -3 J E/(n r c),   J = alpha p(T)/sqrt(2 pi m k T)
    J(t) <= J0/(1 + t/tau),   tau = n r0 c k T0^2/(3 E0^2 J0)   for c >= 2k
n: atoms per volume of liquid; c: liquid heat capacity per atom; m: atomic mass
p: saturation pressure; alpha: evaporation coefficient; k: Boltzmann constant
L: enthalpy of vaporization per atom; E = L - kT/2: heat removed per atom
Subscript 0: initial value. Energies are counted from a vapour atom at rest.
Internal units are SI. Material values are rough ones for liquid zinc.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

K = const.k
EV = const.electron_volt
MASS = 65.4 * const.atomic_mass
DENSITY = 6500.0
N_LIQ = DENSITY / MASS
C_LIQ = 3.8 * K
T0, T_END = 850.0, 700.0
P0 = 7.0 * const.torr
L0 = 1.20 * EV
R0 = 2.0e-6


def liquid_energy(T):
    return 2.5 * K * T0 - L0 + C_LIQ * (T - T0)


def latent(T):
    return 2.5 * K * T - liquid_energy(T)


def escape_heat(T):
    return 2.0 * K * T - liquid_energy(T)


def pressure(T):
    a = L0 + (C_LIQ - 2.5 * K) * T0
    return P0 * np.exp(a / K * (1 / T0 - 1 / T)
                       - (C_LIQ / K - 2.5) * np.log(T / T0))


def flux(T):
    return pressure(T) / np.sqrt(2 * np.pi * MASS * K * T)


def atoms(r):
    return 4 * np.pi / 3 * r**3 * N_LIQ


J0 = flux(T0)
E0 = escape_heat(T0)
TAU = N_LIQ * R0 * C_LIQ * K * T0**2 / (3 * E0**2 * J0)


def pair_step(f, y, h):
    """Third-order step with an embedded second-order error estimate."""
    k1 = f(y)
    k2 = f(y + h * k1 / 2)
    k3 = f(y + 3 * h * k2 / 4)
    new = y + h * (2 * k1 + 3 * k2 + 4 * k3) / 9
    k4 = f(new)
    return new, h * (-5 * k1 / 72 + k2 / 12 + k3 / 9 - k4 / 8)


def integrate(T_stop, tol, r_start=R0, alpha=1.0, emissivity=0.0,
              extra_heat=0.0):
    """Adaptive run; state = radius, temperature, escaped energy.

    extra_heat (in units of kT per atom) deliberately spoils the cooling law.
    """
    def f(y):
        r, T, _ = y
        J = alpha * flux(T)
        rad = emissivity * const.Stefan_Boltzmann * T**4
        heat = J * (escape_heat(T) + extra_heat * K * T) + rad
        return np.array([-J / N_LIQ,
                         -3 * heat / (N_LIQ * C_LIQ * r),
                         4 * np.pi * r**2 * (J * 2 * K * T + rad)])

    scale = np.array([r_start, T0, atoms(r_start) * K * T0])
    y = np.array([r_start, T0, 0.0])
    t, h, rejected = 0.0, 1e-3 * TAU, 0
    times, states = [t], [y]
    for _ in range(100000):
        new, err = pair_step(f, y, h)
        e = max(np.max(np.abs(err / scale)) / tol, 1e-12)
        if e <= 1:
            last = new[1] <= T_stop
            if last:
                h = brentq(lambda s: pair_step(f, y, s)[0][1] - T_stop,
                           0.0, h, xtol=1e-13 * h, rtol=1e-13)
                new = pair_step(f, y, h)[0]
            t, y = t + h, new
            times.append(t)
            states.append(y)
            if last:
                return np.array(times), np.array(states), rejected
        else:
            rejected += 1
        h *= min(4.0, max(0.2, 0.9 * e**(-1 / 3)))
    raise RuntimeError("stopping temperature not reached")


def balance_error(y, r_start=R0):
    """Energy gained or lost by the books, per sensible heat given up."""
    start = atoms(r_start) * liquid_energy(T0)
    now = atoms(y[0]) * liquid_energy(y[1]) + y[2]
    return abs(now - start) / (atoms(r_start) * C_LIQ * (T0 - y[1]))


def radius_closed(T):
    return R0 * (escape_heat(T) / E0)**(-C_LIQ / (3 * (C_LIQ - 2 * K)))


def time_quadrature(T):
    return quad(lambda x: N_LIQ * radius_closed(x) * C_LIQ
                / (3 * flux(x) * escape_heat(x)), T, T0,
                epsabs=0, epsrel=1e-11)[0]


# Maxwell averages over atoms leaving through a plane
def moment(power):
    return quad(lambda x: x**power * np.exp(-x * x), 0, np.inf)[0]


flux_maxwell = (P0 / (K * T0) * np.sqrt(2 * K * T0 / MASS)
                * moment(1) / np.sqrt(np.pi))
mean_energy = moment(3) / moment(1) + 2 * moment(2) / moment(0)
assert abs(flux_maxwell / J0 - 1) < 1e-8
assert abs(mean_energy - 2) < 1e-8

# Vapour pressure from its differential law; slope of the flux
for T in (700.0, 780.0, 840.0):
    log_p = quad(lambda x: latent(x) / (K * x * x), T0, T)[0]
    assert abs(log_p - np.log(pressure(T) / P0)) < 1e-8
    slope = (np.log(flux(T + 0.01)) - np.log(flux(T - 0.01))) / 0.02
    assert abs(slope * K * T**2 / escape_heat(T) - 1) < 1e-6

# Adaptive runs at three tolerances
t_exact = time_quadrature(T_END)
study = []
for tol in (1e-5, 1e-7, 1e-9):
    times, states, rejected = integrate(T_END, tol)
    study.append((tol, len(times) - 1, rejected,
                  abs(times[-1] / t_exact - 1), balance_error(states[-1])))
assert study[-1][3] < 1e-5 and study[-1][4] < 1e-5
assert study[0][3] > 100 * study[-1][3]
assert study[0][4] > 100 * study[-1][4]
t_end, final = times[-1], states[-1]
assert abs(final[0] / radius_closed(T_END) - 1) < 1e-7


# Separate solver working with atom number and total energy
def number_energy(t, z):
    count, energy = z
    T = T0 + (energy / count * K * T0 - liquid_energy(T0)) / C_LIQ
    r = R0 * count**(1 / 3)
    loss = 4 * np.pi * r**2 * flux(T) / atoms(R0)
    return [-loss, -loss * 2 * T / T0]


ref = solve_ivp(number_energy, (0, t_end), [1.0, liquid_energy(T0) / (K * T0)],
                method="DOP853", rtol=1e-11, atol=1e-13)
assert ref.success
count_ref, energy_ref = ref.y[:, -1]
T_ref = T0 + (energy_ref / count_ref * K * T0 - liquid_energy(T0)) / C_LIQ
assert abs(T_ref / T_END - 1) < 1e-6
assert abs(count_ref / (final[0] / R0)**3 - 1) < 1e-6

# Both bounds on the throttled flux, along the whole trajectory
r_path, T_path = states[:, 0], states[:, 1]
J_path = flux(T_path)
growth = (escape_heat(T_path) / E0 * T0 / T_path)**2 * R0 / r_path
assert np.all(np.diff(growth) > 0)
assert np.all(J_path <= J0 / (1 + times / TAU) * (1 + 1e-6))
assert np.all(J_path >= J0 / (1 + growth * times / TAU) * (1 - 1e-6))
assert J_path[-1] * t_end < J0 * TAU

# What the energy check sees, what it misses, and the size scaling
_, wrong, _ = integrate(T_END, 1e-9, extra_heat=0.5)
wrong_balance = balance_error(wrong[-1])
assert wrong_balance > 0.02
t_half, half, _ = integrate(T_END, 1e-9, alpha=0.5)
assert balance_error(half[-1]) < 1e-5
assert abs(t_half[-1] / t_end - 2) < 1e-4
t_big, big, _ = integrate(T_END, 1e-9, r_start=2 * R0)
assert abs(t_big[-1] / t_end - 2) < 1e-4

# Temperature drop inside a sphere cooled by a steady surface heat flux:
# conduction march in units where radius, conductivity and flux are one
M, dt = 100, 0.05
face = np.linspace(0, 1, M + 1)
volume = np.diff(face**3) / 3
link = face[1:-1]**2 * M
matrix = np.diag(link, 1) + np.diag(link, -1)
matrix -= np.diag(matrix.sum(axis=1))
matrix /= volume[:, None]
source = np.zeros(M)
source[-1] = -1 / volume[-1]
profile = np.zeros(M)
for _ in range(40):
    profile = np.linalg.solve(np.eye(M) - dt * matrix, profile + dt * source)
drop_factor = profile[0] - (profile[-1] - 0.5 / M)
assert abs(drop_factor - 0.5) < 2e-3

# Effects left out of the model, with rough material values
EMISSIVITY, CONDUCTIVITY, TENSION = 0.2, 50.0, 0.75
CROSS_SECTION, EXPANSION = 5e-19, 1.5e-4
t_rad, with_rad, _ = integrate(T_END, 1e-9, emissivity=EMISSIVITY)
assert balance_error(with_rad[-1]) < 1e-5
assert t_rad[-1] < t_end


def radiation_ratio(T):
    return (EMISSIVITY * const.Stefan_Boltzmann * T**4
            / (flux(T) * escape_heat(T)))


free_path = 1 / (np.sqrt(2) * P0 / (2 * K * T0) * CROSS_SECTION)
inner_drop = J0 * E0 * R0 / (2 * CONDUCTIVITY)
curvature = 2 * TENSION / (N_LIQ * K * T0 * R0)
contraction = EXPANSION * (T0 - T_END) / 3

lost = 1 - (final[0] / R0)**3
lost_rad = 1 - (with_rad[-1][0] / R0)**3
life_hot = N_LIQ * R0 / J0
assert t_end < life_hot
lost_hot = 1 - (1 - t_end / life_hot)**3
assert lost < lost_hot

print("INPUTS (rough values for liquid zinc)")
print(f"atomic mass {MASS / const.atomic_mass:.1f} u")
print(f"liquid density {DENSITY / 1000:.2f} g/cm3")
print(f"heat capacity per atom {C_LIQ / K:.2f} k")
print(f"start and stop temperature {T0:.0f} K, {T_END:.0f} K")
print(f"vapour pressure at start {P0 / const.torr:.2f} Torr")
print(f"enthalpy of vaporization at start {L0 / EV:.3f} eV")
print(f"initial radius {R0 * 1e6:.2f} um; evaporation coefficient 1")
print("START OF THE RUN")
print(f"liquid atomic density {N_LIQ * 1e-6:.4e} cm^-3")
print(f"mean energy of an escaping atom {mean_energy:.6f} kT")
print(f"heat removed per atom E0 {E0 / EV:.4f} eV")
print(f"initial flux J0 {J0 * 1e-4:.4e} atoms/(cm2 s)")
print(f"initial evaporative heat flux {J0 * E0 * 1e-4:.2f} W/cm2")
print(f"initial cooling rate {3*J0*E0/(N_LIQ*R0*C_LIQ)*1e-6:.4f} K/us")
print(f"throttling time tau {TAU * 1e6:.3f} us")
print("HISTORY: T (K), t (us), r (um), J/J0, lower and upper bound")
for T in (825.0, 800.0, 775.0, 750.0, 725.0, 700.0):
    tt, yy, _ = integrate(T, 1e-9)
    assert abs(tt[-1] / time_quadrature(T) - 1) < 1e-5
    r, t = yy[-1][0], tt[-1]
    g = (escape_heat(T) / E0 * T0 / T)**2 * R0 / r
    print(f"{T:.0f} {t*1e6:9.2f} {r*1e6:.5f} {flux(T)/J0:.5f}"
          f" {1/(1+g*t/TAU):.5f} {1/(1+t/TAU):.5f}")
print("END OF THE RUN")
print(f"time to stop {t_end * 1e3:.4f} ms")
print(f"flux reduction factor J0/J {J0 / J_path[-1]:.2f}")
print(f"J t/(J0 tau) {J_path[-1] * t_end / (J0 * TAU):.4f}")
print(f"atoms lost with cooling {100 * lost:.3f} %")
print(f"atoms lost in same time at fixed T0 {100 * lost_hot:.2f} %")
print(f"full lifetime at fixed T0 {life_hot * 1e3:.3f} ms")
print("ALGORITHM: tolerance, steps, rejected, time error, balance error")
for tol, steps, rej, time_error, books in study:
    print(f"{tol:.0e} {steps:5d} {rej:3d} {time_error:.2e} {books:.2e}")
lengths = np.diff(times)
early = lengths[np.searchsorted(times, TAU) - 1]
print(f"step at t = tau, tightest run {early * 1e6:.4f} us")
print(f"last full step, tightest run {lengths[-2] * 1e6:.4f} us")
print(f"balance error if L replaces E {100 * wrong_balance:.3f} %")
print(f"time ratio for alpha = 0.5 {t_half[-1] / t_end:.6f}")
print(f"balance error for alpha = 0.5 {balance_error(half[-1]):.2e}")
print(f"time ratio for doubled radius {t_big[-1] / t_end:.6f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"emissivity {EMISSIVITY:.2f}; conductivity {CONDUCTIVITY:.0f} W/(m K)")
print(f"surface tension {TENSION:.2f} N/m; expansion {EXPANSION:.1e} /K")
print(f"collision cross-section {CROSS_SECTION * 1e18:.2f} nm2")
print(f"radiation/evaporation heat at start {100*radiation_ratio(T0):.3f} %")
print(f"radiation/evaporation heat at stop {100*radiation_ratio(T_END):.2f} %")
print(f"time to stop with radiation {t_rad[-1] * 1e3:.4f} ms")
print(f"atoms lost with radiation {100 * lost_rad:.3f} %")
print(f"vapour free path at start {free_path * 1e6:.1f} um")
print(f"radius/free path at start {R0 / free_path:.4f}")
print(f"centre-to-surface difference at start {inner_drop:.4f} K")
print(f"curvature rise of vapour pressure {100 * curvature:.3f} %")
print(f"radius loss by evaporation {100 * (1 - final[0] / R0):.3f} %")
print(f"radius loss by thermal contraction {100 * contraction:.3f} %")
print("done: every assertion held")
```

Output:

```
INPUTS (rough values for liquid zinc)
atomic mass 65.4 u
liquid density 6.50 g/cm3
heat capacity per atom 3.80 k
start and stop temperature 850 K, 700 K
vapour pressure at start 7.00 Torr
enthalpy of vaporization at start 1.200 eV
initial radius 2.00 um; evaporation coefficient 1
START OF THE RUN
liquid atomic density 5.9853e+22 cm^-3
mean energy of an escaping atom 2.000000 kT
heat removed per atom E0 1.1634 eV
initial flux J0 1.0429e+21 atoms/(cm2 s)
initial evaporative heat flux 194.39 W/cm2
initial cooling rate 0.9286 K/us
throttling time tau 57.634 us
HISTORY: T (K), t (us), r (um), J/J0, lower and upper bound
825     34.40 1.99532 0.61748 0.60999 0.62621
800     90.75 1.99067 0.36933 0.35590 0.38841
775    186.20 1.98605 0.21332 0.20031 0.23637
750    353.97 1.98145 0.11855 0.10897 0.14002
725    661.19 1.97687 0.06314 0.05718 0.08018
700   1249.77 1.97232 0.03207 0.02879 0.04408
END OF THE RUN
time to stop 1.2498 ms
flux reduction factor J0/J 31.18
J t/(J0 tau) 0.6955
atoms lost with cooling 4.094 %
atoms lost in same time at fixed T0 29.24 %
full lifetime at fixed T0 11.478 ms
ALGORITHM: tolerance, steps, rejected, time error, balance error
1e-05    29   0 1.34e-04 2.36e-06
1e-07   109   0 1.64e-06 2.91e-08
1e-09   483   0 1.72e-08 3.07e-10
step at t = tau, tightest run 0.7391 us
last full step, tightest run 8.7400 us
balance error if L replaces E 2.710 %
time ratio for alpha = 0.5 2.000000
balance error for alpha = 0.5 3.07e-10
time ratio for doubled radius 2.000000
NEGLECTED EFFECTS (rough inputs)
emissivity 0.20; conductivity 50 W/(m K)
surface tension 0.75 N/m; expansion 1.5e-04 /K
collision cross-section 0.50 nm2
radiation/evaporation heat at start 0.305 %
radiation/evaporation heat at stop 4.28 %
time to stop with radiation 1.2211 ms
atoms lost with radiation 4.041 %
vapour free path at start 35.6 um
radius/free path at start 0.0562
centre-to-surface difference at start 0.0389 K
curvature rise of vapour pressure 0.107 %
radius loss by evaporation 1.384 %
radius loss by thermal contraction 0.750 %
done: every assertion held
```
